# Tunnelling Figure of Merit for Gate Dielectrics at Fixed Equivalent Oxide Thickness: a numerical check

```python
"""Tunnelling figure of merit of a gate dielectric at fixed equivalent oxide
thickness (EOT).  Result under test, for voltage V across one film:
    S = (2 sqrt(2 m0)/hbar) (EOT/k_ox) F g(eV/phi),   F = kappa sqrt(m phi)
S: exponent of leakage exp(-S); kappa: relative permittivity; phi: barrier at
the channel side (eV); m: tunnelling mass / m0; k_ox = 3.9 (SiO2 reference).
g(v) = (2/(3v)) (1-(1-v)^(3/2)) for v <= 1, and 2/(3v) for v >= 1.
Lengths are in nm and energies in eV.  A layer is (thickness, kappa, phi, m),
and layers are listed from channel to gate.  Material values are rough.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import solve_banded
from scipy.optimize import brentq

H2 = const.hbar**2 / (2 * const.m_e * const.e) * 1e18   # hbar^2/(2 m0), eV nm^2
HBAR_OVER_M = const.hbar / const.m_e * 1e18             # nm^2/s
K_OX = 3.9
UNIT_EXPONENT = 2 / np.sqrt(H2)                         # 1/(nm sqrt(eV))
GATE = (1.0, 5.0)       # gate mass and kinetic energy of the arriving electron
WIDTH = 0.65            # channel thickness, nm


def merit(film):
    kappa, phi, m = film
    return kappa * np.sqrt(m * phi)


def bias_factor(v):
    if v == 0:
        return 1.0
    return 2 / (3 * v) * (1 - max(1 - v, 0.0)**1.5)


def exponent(film, eot, volt):
    return UNIT_EXPONENT * eot / K_OX * merit(film) * bias_factor(volt / film[1])


def make_layer(film, eot):
    return (eot * film[0] / K_OX,) + tuple(film)


def stack_exponent(layers, volt):
    """WKB exponent of a stack: the potential is linear in the EOT coordinate."""
    eots = [K_OX * t / kappa for t, kappa, _, _ in layers]
    total, start, result = sum(eots), 0.0, 0.0
    for (t, kappa, phi, m), part in zip(layers, eots):
        end = start + volt * part / total
        if volt == 0:
            result += UNIT_EXPONENT * t * np.sqrt(m * phi)
        else:
            top, bottom = max(phi - start, 0.0), max(phi - end, 0.0)
            result += (UNIT_EXPONENT * np.sqrt(m) * t * 2 / 3
                       * (top**1.5 - bottom**1.5) / (end - start))
        start = end
    return result


def propagate(layers, volt, gate=GATE, cells=400):
    """Poisson on a grid, then Schroedinger from the outgoing wave in the gate
    back to the channel.  Returns psi, psi'/m and the conserved flux."""
    h = np.concatenate([np.full(cells, t / cells) for t, _, _, _ in layers])
    kappa, phi, mass = (np.concatenate([np.full(cells, lay[i]) for lay in layers])
                        for i in (1, 2, 3))
    c = kappa / h
    size = len(h) - 1
    band = np.zeros((3, size))
    band[0, 1:] = -c[1:-1]
    band[1] = c[:-1] + c[1:]
    band[2, :-1] = -c[1:-1]
    rhs = np.zeros(size)
    rhs[-1] = c[-1] * volt
    nodes = np.concatenate([[0.0], solve_banded((1, 1), band, rhs), [volt]])
    edge = phi - 0.5 * (nodes[:-1] + nodes[1:])
    q = np.sqrt(mass * edge / H2 + 0j)
    ch, sh = np.cosh(q * h), np.sinh(q * h)
    a, b = mass / q * sh, q / mass * sh
    flux = np.sqrt(gate[0] * gate[1] / H2) / gate[0]
    psi, chi = 1 + 0j, 1j * flux
    for i in range(len(h) - 1, -1, -1):
        psi, chi = psi * ch[i] - chi * a[i], chi * ch[i] - psi * b[i]
    return psi, chi, flux


def log_transmission(layers, volt, gate=GATE):
    psi, chi, flux = propagate(layers, volt, gate)
    k_in = np.sqrt(1.0 / H2)                # 1 eV of kinetic energy, mass m0
    incident = 0.5 * (psi + chi / (1j * k_in))
    return np.log(flux / (k_in * abs(incident)**2))


def numerical_exponent(layers, volt, s1=1, s2=2, gate=GATE):
    """Exponent per unit scale, from two thicknesses of the same stack."""
    values = [log_transmission([(s * l[0],) + tuple(l[1:]) for l in layers],
                               volt, gate) for s in (s1, s2)]
    return (values[0] - values[1]) / (s2 - s1)


def escape_rate(layers, volt):
    """Flux / norm (1/s) of the lowest state of a hard-walled channel well."""
    psi, chi, flux = propagate(layers, volt)
    r = (psi / chi).real
    k = brentq(lambda x: x * WIDTH - np.pi - np.arctan(x * r),
               np.pi / (2 * WIDTH), np.pi / WIDTH)
    well = WIDTH / 2 - np.sin(2 * k * WIDTH) / (4 * k)
    q0 = np.sqrt(layers[0][3] * layers[0][2] / H2)
    norm = abs(psi)**2 * (well / np.sin(k * WIDTH)**2 + 1 / (2 * q0))
    return HBAR_OVER_M * flux / norm


def displacement(eot, volt):
    return K_OX * const.epsilon_0 * volt / (eot * 1e-9) * 1e-4   # C/cm2


# ---------------- inputs: rough typical values, n-type MoS2-like channel ------
EOT, VOLT, J_MAX = 1.0, 0.7, 1e-2           # nm, V, A/cm2
FILMS = {"HfO2": (20.0, 2.0, 0.17), "Al2O3": (8.5, 2.8, 0.25),
         "hBN": (3.5, 2.8, 0.50), "SiO2": (3.9, 3.2, 0.45)}
STRENGTH = {"HfO2": 4.0, "Al2O3": 7.0, "hBN": 10.0, "SiO2": 12.0}  # MV/cm
SEED = (0.3, 3.0, 2.5, 0.5)                 # low-permittivity seed layer
LOW = (30.0, 0.8, 0.2)                      # round-number low-barrier film
NU = np.pi * HBAR_OVER_M / (2 * WIDTH**2)   # attempt rate, 1/s

# ---------------- single films: formula against wave propagation --------------
numerical, current = {}, {}
for name, film in FILMS.items():
    layers = [make_layer(film, EOT)]
    zero = numerical_exponent(layers, 0.0)
    assert abs(zero / exponent(film, EOT, 0.0) - 1) < 1e-4
    numerical[name] = numerical_exponent(layers, VOLT)
    # tolerance: the next WKB order is a few thousandths at these thicknesses
    assert abs(numerical[name] / exponent(film, EOT, VOLT) - 1) < 5e-3
    rate = escape_rate(layers, VOLT)
    current[name] = displacement(EOT, VOLT) * rate
    # the simple prefactor is claimed only to within a factor of five
    assert abs(np.log(rate / NU) + exponent(film, EOT, VOLT)) < np.log(5)
by_merit = sorted(FILMS, key=lambda n: -merit(FILMS[n]))
assert by_merit == sorted(FILMS, key=lambda n: current[n])

# ---------------- small-bias series and power of the barrier ------------------
v = sp.symbols("v", positive=True)
expansion = sp.series((1 - (1 - v)**sp.Rational(3, 2)) * 2 / (3 * v), v, 0, 3)
assert sp.simplify(expansion.removeO() - (1 - v / 4 - v**2 / 24)) == 0
hf = FILMS["HfO2"]
ratio = VOLT / hf[1]
power = 1.5 * (1 - np.sqrt(1 - ratio)) / (1 - (1 - ratio)**1.5)
sides = [numerical_exponent([make_layer((hf[0], hf[1] * f, hf[2]), EOT)], VOLT)
         for f in (0.98, 1.02)]
power_numerical = np.log(sides[1] / sides[0]) / np.log(1.02 / 0.98)
assert abs(power_numerical - power) < 0.01

# ---------------- bias beyond the barrier, and reversal of the ranking --------
low_layer = [make_layer(LOW, EOT)]
low_0 = numerical_exponent(low_layer, 0.0)
# gate matched to the film edge, so that exit reflections stay small
low_1 = numerical_exponent(low_layer, 1.0, 2, 3, gate=(LOW[2], 1.0 - LOW[1]))
assert abs(low_1 / exponent(LOW, EOT, 1.0) - 1) < 0.02
hf_0 = numerical_exponent([make_layer(hf, EOT)], 0.0)
hf_1 = numerical_exponent([make_layer(hf, EOT)], 1.0)
assert low_0 > hf_0 and low_1 < hf_1

# ---------------- seed layer under HfO2 at the same total EOT -----------------
seed_eot = K_OX * SEED[0] / SEED[1]
stack = [SEED, make_layer(hf, EOT - seed_eot)]
mean_merit = (seed_eot * merit(SEED[1:]) + (EOT - seed_eot) * merit(hf)) / EOT
stack_0 = numerical_exponent(stack, 0.0)
assert abs(stack_0 / (UNIT_EXPONENT * EOT / K_OX * mean_merit) - 1) < 5e-3
stack_v = stack_exponent(stack, VOLT)
assert abs(numerical_exponent(stack, VOLT) / stack_v - 1) < 5e-3
stack_current = displacement(EOT, VOLT) * escape_rate(stack, VOLT)

# ---------------- smallest EOT at the leakage limit ---------------------------
eot_min = {}
for name, film in FILMS.items():
    eot_min[name] = brentq(lambda x: np.log(displacement(x, VOLT) * NU / J_MAX)
                           - exponent(film, x, VOLT), 0.3, 6.0)
    wave = brentq(lambda x: np.log(displacement(x, VOLT) / J_MAX * escape_rate(
        [make_layer(film, x)], VOLT)), 0.3, 6.0, xtol=1e-4)
    assert abs(wave / eot_min[name] - 1) < 0.08   # from the rough prefactor
eot_min_seed = brentq(
    lambda x: np.log(displacement(x, VOLT) * NU / J_MAX)
    - stack_exponent([SEED, make_layer(hf, x - seed_eot)], VOLT),
    seed_eot + 0.01, 6.0)

# ---------------- size of neglected effects, HfO2 film ------------------------
s_hf = exponent(hf, EOT, VOLT)
t_hf = EOT * hf[0] / K_OX
x = (np.arange(200000) + 0.5) * t_hf / 200000
slope = hf[1] - VOLT * x / t_hf
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
KAPPA_OPT, GAP = 4.0, 5.8
image = np.maximum(slope - coulomb / (4 * KAPPA_OPT * (t_hf - x)), 0)
s_image = UNIT_EXPONENT * np.sqrt(hf[2]) * np.mean(np.sqrt(image)) * t_hf
two_band = slope * (1 - slope / GAP)
s_band = UNIT_EXPONENT * np.sqrt(hf[2]) * np.mean(np.sqrt(two_band)) * t_hf

density = displacement(EOT, VOLT) / const.e                  # 1/cm2
MASS_PLANE, TEMP = 0.5, 358.0
kt = const.k * TEMP / const.e
dos = 4 * MASS_PLANE / (4 * np.pi * H2)                      # 1/(eV nm2)
fill = density * 1e-14 / dos                                 # eV, at zero T
mu = kt * np.log(np.expm1(fill / kt))
energy = (np.arange(4000) + 0.5) / 4000
occupation = 1 / (1 + np.exp((energy - mu) / kt))
gain = np.exp([s_hf - exponent((hf[0], hf[1] - e, hf[2]), EOT, VOLT)
               for e in energy])
thermal = np.sum(occupation * gain) / np.sum(occupation)
trap_density = np.exp(-s_hf / 2) * 1e14                      # trap area 1 nm2
shift = s_hf - exponent((hf[0], hf[1] - 0.1, hf[2]), EOT, VOLT)
LATTICE = 0.316
valley = 4 * np.pi / (3 * LATTICE)

# ---------------- output ------------------------------------------------------
print(f"EOT {EOT:.1f} nm, film voltage {VOLT:.1f} V, k_ox {K_OX}")
print(f"2 sqrt(2 m0)/hbar = {UNIT_EXPONENT:.3f} nm^-1 eV^-1/2")
print(f"displacement = {displacement(EOT, VOLT)*1e6:.2f} uC/cm2")
print(f"channel density = {density:.2e} cm^-2")
print(f"channel width {WIDTH} nm, attempt rate nu = {NU:.2e} s^-1")
for name, film in FILMS.items():
    t = EOT * film[0] / K_OX
    print(f"{name}: kappa {film[0]}, phi {film[1]} eV, m {film[2]}, t {t:.2f} nm")
    print(f"  F {merit(film):.2f} eV^1/2, g {bias_factor(VOLT/film[1]):.3f}, "
          f"S(0) {exponent(film, EOT, 0):.2f}")
    print(f"  S(V) formula {exponent(film, EOT, VOLT):.2f}, "
          f"wave {numerical[name]:.2f}")
    print(f"  J simple {displacement(EOT, VOLT)*NU*np.exp(-exponent(film, EOT, VOLT)):.1e}"
          f", wave {current[name]:.1e} A/cm2")
    print(f"  field {VOLT/t*10:.2f}, rough strength {STRENGTH[name]:.0f} MV/cm")
    print(f"  smallest EOT at {J_MAX} A/cm2: {eot_min[name]:.2f} nm")
print(f"HfO2 power of phi: formula {power:.3f}, wave {power_numerical:.3f}")
print(f"low-barrier film: kappa {LOW[0]}, phi {LOW[1]} eV, m {LOW[2]}, "
      f"F {merit(LOW):.2f} eV^1/2")
print(f"wave S at 0 V: low-barrier {low_0:.2f}, HfO2 {hf_0:.2f}")
print(f"wave S at 1 V: low-barrier {low_1:.2f}, HfO2 {hf_1:.2f}")
print(f"formula S at 1 V: low-barrier {exponent(LOW, EOT, 1.0):.2f}, "
      f"HfO2 {exponent(hf, EOT, 1.0):.2f}")
print(f"seed: t {SEED[0]} nm, kappa {SEED[1]}, phi {SEED[2]} eV, m {SEED[3]}")
print(f"seed EOT {seed_eot:.2f} nm, F {merit(SEED[1:]):.2f} eV^1/2")
print(f"HfO2 above seed: t {stack[1][0]:.2f} nm; mean F {mean_merit:.2f} eV^1/2")
print(f"seeded stack: S(0) {stack_0:.2f}, S(V) {stack_v:.2f}")
print(f"seeded stack J {stack_current:.1e} A/cm2, "
      f"{stack_current/current['HfO2']:.1e} times HfO2 alone")
print(f"seeded stack smallest EOT {eot_min_seed:.2f} nm")
print(f"image force (optical kappa {KAPPA_OPT}): S {s_hf:.2f} -> {s_image:.2f}")
print(f"two-band dispersion (gap {GAP} eV): S {s_hf:.2f} -> {s_band:.2f}")
print(f"channel filling {fill*1e3:.0f} meV (in-plane mass {MASS_PLANE}, 4-fold)")
print(f"filling and heat at {TEMP:.0f} K: J times at most {thermal:.2f}")
print(f"phi/kT at {TEMP:.0f} K = {hf[1]/kt:.1f} (over-barrier exponent)")
print(f"traps (1 nm2 each) matter above about {trap_density:.0e} cm^-2")
print(f"barrier lower by 0.1 eV: S falls by {shift:.2f}")
print(f"valley momentum {valley:.1f} nm^-1 (lattice {LATTICE} nm), "
      f"film q {np.sqrt(hf[2]*hf[1]/H2):.2f} nm^-1")
print("all assertions hold")
```

It prints:

```
EOT 1.0 nm, film voltage 0.7 V, k_ox 3.9
2 sqrt(2 m0)/hbar = 10.246 nm^-1 eV^-1/2
displacement = 2.42 uC/cm2
channel density = 1.51e+13 cm^-2
channel width 0.65 nm, attempt rate nu = 4.30e+14 s^-1
HfO2: kappa 20.0, phi 2.0 eV, m 0.17, t 5.13 nm
  F 11.66 eV^1/2, g 0.907, S(0) 30.64
  S(V) formula 27.78, wave 27.78
  J simple 9.0e-04, wave 1.4e-03 A/cm2
  field 1.36, rough strength 4 MV/cm
  smallest EOT at 0.01 A/cm2: 0.92 nm
Al2O3: kappa 8.5, phi 2.8 eV, m 0.25, t 2.18 nm
  F 7.11 eV^1/2, g 0.935, S(0) 18.68
  S(V) formula 17.46, wave 17.46
  J simple 2.7e+01, wave 4.2e+01 A/cm2
  field 3.21, rough strength 7 MV/cm
  smallest EOT at 0.01 A/cm2: 1.43 nm
hBN: kappa 3.5, phi 2.8 eV, m 0.5, t 0.90 nm
  F 4.14 eV^1/2, g 0.935, S(0) 10.88
  S(V) formula 10.17, wave 10.17
  J simple 4.0e+04, wave 7.9e+04 A/cm2
  field 7.80, rough strength 10 MV/cm
  smallest EOT at 0.01 A/cm2: 2.41 nm
SiO2: kappa 3.9, phi 3.2 eV, m 0.45, t 1.00 nm
  F 4.68 eV^1/2, g 0.943, S(0) 12.30
  S(V) formula 11.60, wave 11.60
  J simple 9.6e+03, wave 1.8e+04 A/cm2
  field 7.00, rough strength 12 MV/cm
  smallest EOT at 0.01 A/cm2: 2.12 nm
HfO2 power of phi: formula 0.611, wave 0.611
low-barrier film: kappa 30.0, phi 0.8 eV, m 0.2, F 12.00 eV^1/2
wave S at 0 V: low-barrier 31.53, HfO2 30.64
wave S at 1 V: low-barrier 16.72, HfO2 26.41
formula S at 1 V: low-barrier 16.81, HfO2 26.41
seed: t 0.3 nm, kappa 3.0, phi 2.5 eV, m 0.5
seed EOT 0.39 nm, F 3.35 eV^1/2
HfO2 above seed: t 3.13 nm; mean F 8.42 eV^1/2
seeded stack: S(0) 22.12, S(V) 19.59
seeded stack J 6.2e+00 A/cm2, 4.4e+03 times HfO2 alone
seeded stack smallest EOT 1.20 nm
image force (optical kappa 4.0): S 27.78 -> 26.70
two-band dispersion (gap 5.8 eV): S 27.78 -> 23.45
channel filling 36 meV (in-plane mass 0.5, 4-fold)
filling and heat at 358 K: J times at most 1.51
phi/kT at 358 K = 64.8 (over-barrier exponent)
traps (1 nm2 each) matter above about 9e+07 cm^-2
barrier lower by 0.1 eV: S falls by 0.86
valley momentum 13.3 nm^-1 (lattice 0.316 nm), film q 2.99 nm^-1
all assertions hold
```
